**Spin–orbit mixing and the Z¹⁰ intercombination rate**

The program examines the partial decay rate \(A=(729/50176)\alpha^7Z^{10}\) of \(2\,^3P_1\to1\,^1S_0\) in helium-like ions, in Hartree atomic units. Here \(Z\) is the nuclear charge, \(\alpha\) the fine-structure constant, \(\zeta\) the 2p spin–orbit strength, and \(\Delta\) the singlet–triplet gap. It asserts the hydrogenic integrals by quadrature, and the mixing formula, the selection rule and the saturation value 1/3 by diagonalizing the twelve 1s2p determinants. A configuration-interaction calculation, first order in spin–orbit coupling and extrapolated to formally infinite \(Z\), gives 1.00000 times the stated law. The program also asserts that remote singlets alone give a power near 8; the output is 8.002. For Mg¹⁰⁺ the full model gives \(2.89\times10^{10}\ \mathrm{s^{-1}}\), which is 0.71 of the hydrogenic law. The local power falls from 10.6 at \(Z=6\) to 7.8 at \(Z=26\). The model omits angular correlation, two-electron spin–orbit terms and other relativistic corrections.

## Check in Python

```python
"""Intercombination decay 2 3P1 -> 1 1S0 of helium-like ions.

Result under test (Hartree atomic units, alpha = fine-structure constant):
    A = (729/50176) alpha^7 Z^10   for Z >> 1 and alpha^2 Z^3 << 1.
Symbols: zeta = spin-orbit strength of the 2p electron (zeta l.s),
K = 1s2p exchange integral, gap = E(2 1P) - E(2 3P), theta = mixing angle.
Lengths are scaled as rho = Z r, so that H = Z^2 (h + V/Z).
The CI uses sp configurations for odd states and ss for the ground state,
with the one-electron nuclear spin-orbit operator only.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.special import eval_genlaguerre, gammaln

ALPHA = physical_constants["fine-structure constant"][0]
TIME = physical_constants["atomic unit of time"][0]
NS, NP = 7, 8


def radial_basis(l, beta, count, r):
    """Orthonormal Laguerre functions u(r) and their derivatives."""
    x = 2 * beta * r
    values, slopes = [], []
    for n in range(count):
        norm = np.exp(0.5 * (np.log(2 * beta) + gammaln(n + 1)
                             - gammaln(n + 2 * l + 3)))
        lag = eval_genlaguerre(n, 2 * l + 2, x)
        dlag = -eval_genlaguerre(n - 1, 2 * l + 3, x) if n > 0 else 0 * x
        env = norm * np.exp(-x / 2)
        values.append(env * x**(l + 1) * lag)
        slopes.append(2 * beta * env * ((l + 1) * x**l * lag
                      - 0.5 * x**(l + 1) * lag + x**(l + 1) * dlag))
    return np.array(values), np.array(slopes)


# ---------- radial integrals by quadrature ----------
RMAX = 100.0
node, weight = np.polynomial.legendre.leggauss(180)
rho, w = RMAX * (node + 1) / 2, RMAX * weight / 2
s, ds = radial_basis(0, 1.0, NS, rho)
p, dp = radial_basis(1, 0.5, NP, rho)
h_s = 0.5 * (ds * w) @ ds.T - (s * w / rho) @ s.T
h_p = 0.5 * (dp * w) @ dp.T + (p * w * (1 / rho**2 - 1 / rho)) @ p.T
inv_cube = (p * w / rho**3) @ p.T
z_sp = (s * w * rho) @ p.T / np.sqrt(3)

tn, tw = np.polynomial.legendre.leggauss(110)
tn, tw = (tn + 1) / 2, tw / 2
outer = np.append(rho, RMAX)
inner = outer[:, None] * tn
s_in = radial_basis(0, 1.0, NS, inner)[0]
p_in = radial_basis(1, 0.5, NP, inner)[0]


def moment(f, g, k):
    """Integral of f g r^k from zero to each outer radius."""
    return np.einsum("aij,bij->abi", f * (inner**k * tw), g) * outer


def coulomb(f_mom, g_mom, k):
    """Slater integral from inner moments; last weight is the outer tail."""
    q = np.append((2 * k + 1) * w * rho**(-2.0 * k - 2),
                  RMAX**(-2.0 * k - 1))
    return np.einsum("abi,cdi->abcd", f_mom * q, g_mom)


m_ss, m_pp = moment(s_in, s_in, 0), moment(p_in, p_in, 0)
m_sp = moment(s_in, p_in, 1)
v_ground = coulomb(m_ss, m_ss, 0).transpose(0, 2, 1, 3)
v_direct = coulomb(m_ss, m_pp, 0).transpose(0, 2, 1, 3)
v_exch = coulomb(m_sp, m_sp, 1).transpose(0, 3, 2, 1) / 3

assert np.allclose((s * w) @ s.T, np.eye(NS), atol=1e-9)
assert np.allclose((p * w) @ p.T, np.eye(NP), atol=1e-9)
assert abs(h_s[0, 0] + 0.5) < 1e-9 and abs(h_p[0, 0] + 0.125) < 1e-9
assert abs(inv_cube[0, 0] - 1 / 24) < 1e-9
assert abs(v_exch[0, 0, 0, 0] - 112 / 6561) < 1e-9
assert abs(np.sqrt(2) * abs(z_sp[0, 0]) - 256 / 243) < 1e-9


# ---------- angular factors from the twelve 1s2p determinants ----------
def mixing_sin2(zeta, gap):
    return 0.5 * (1 - np.cos(np.arctan2(np.sqrt(2) * zeta, gap + zeta / 2)))


def determinant_levels(zeta, exchange):
    """Energies and D_z strengths to 1s^2 (orbital dipole set to one)."""
    lz = np.diag([1.0, 0.0, -1.0])
    lp = np.sqrt(2) * np.diag([1.0, 1.0], 1)
    sz = np.diag([0.5, -0.5])
    sp = np.array([[0.0, 1.0], [0.0, 0.0]])
    l_dot_s = (np.kron(lz, sz) + 0.5 * np.kron(lp, sp.T)
               + 0.5 * np.kron(lp.T, sp))
    ham = zeta * np.kron(np.eye(2), l_dot_s)
    dip = np.zeros((2, 3, 2))
    dip[0, 1, 1], dip[1, 1, 0] = 1.0, -1.0
    for a in range(2):
        for m in range(3):
            for b in range(2):
                i, j = a * 6 + m * 2 + b, b * 6 + m * 2 + a
                ham[i, j] -= exchange
    energy, vec = np.linalg.eigh(ham)
    return energy, (dip.ravel() @ vec)**2


for ratio in (0.01, 0.3, 2.0, 50.0):
    level, strength = determinant_levels(ratio, 0.5)
    assert abs(strength[1:4].sum() / 2 - mixing_sin2(ratio, 1.0)) < 1e-10
    assert strength[0] < 1e-12 and strength[4:9].sum() < 1e-12
saturated = determinant_levels(1e5, 0.5)[1][1:4].sum() / 2
assert abs(saturated - 1 / 3) < 1e-4


# ---------- CI for an ion of charge Z ----------
def ion(Z, alpha=ALPHA, ns=NS, npp=NP):
    es, ep = np.eye(ns), np.eye(npp)
    hs, hp = h_s[:ns, :ns], h_p[:npp, :npp]
    dim = ns * npp
    vg = v_ground[:ns, :ns, :ns, :ns].reshape(ns * ns, ns * ns)
    vd = v_direct[:ns, :npp, :ns, :npp].reshape(dim, dim)
    vx = v_exch[:ns, :npp, :ns, :npp].reshape(dim, dim)
    eg, vecg = np.linalg.eigh(np.kron(hs, es) + np.kron(es, hs) + vg / Z)
    ground = vecg[:, 0].reshape(ns, ns)
    dip = np.sqrt(2) * (ground @ z_sp[:ns, :npp]).ravel()
    one = np.kron(hs, ep) + np.kron(es, hp)
    ham_s, ham_t = one + (vd + vx) / Z, one + (vd - vx) / Z
    e_s, vec_s = np.linalg.eigh(ham_s)
    e_t, vec_t = np.linalg.eigh(ham_t)
    so = 0.5 * alpha**2 * Z**2 * np.kron(es, inv_cube[:npp, :npp])
    coupling = vec_s.T @ so @ vec_t[:, 0]
    d_k = dip @ vec_s
    terms = d_k * coupling / np.sqrt(2) / (e_t[0] - e_s)
    pref = 4 / 3 * alpha**3 * Z**4
    omega_t, omega_s = e_t[0] - eg[0], e_s[0] - eg[0]
    full = np.block([[ham_s, so / np.sqrt(2)],
                     [so / np.sqrt(2), ham_t - so / 2]])
    e_f, vec_f = np.linalg.eigh(full)
    zeta, gap = abs(coupling[0]) * Z**2, (e_s[0] - e_t[0]) * Z**2
    sin2 = mixing_sin2(zeta, gap)
    return {
        "gap": gap, "zeta": zeta, "sin2": sin2,
        "omega": (e_f[0] - eg[0]) * Z**2, "dipole": abs(d_k[0]) / Z,
        "singlet": pref * omega_s**3 * d_k[0]**2,
        "allowed": pref * omega_t**3 * d_k[0]**2,
        "two_level": pref * omega_t**3 * d_k[0]**2 * sin2,
        "first": pref * omega_t**3 * terms.sum()**2,
        "remote": pref * omega_t**3 * terms[1:].sum()**2,
        "share": terms[1:].sum() / terms.sum(),
        "full": pref * (e_f[0] - eg[0])**3 * (dip @ vec_f[:dim, 0])**2,
    }


def local_power(key, Z):
    step = 1.02
    return np.log(ion(Z * step)[key] / ion(Z / step)[key]) / (2 * np.log(step))


# ---------- final law: formal large-Z limit, first order in spin-orbit ----
def law(Z):
    return 729 / 50176 * ALPHA**7 * Z**10


low, high = ion(1000.0), ion(2000.0)
ratio_low, ratio_high = low["first"] / law(1000.0), high["first"] / law(2000.0)
limit = 2 * ratio_high - ratio_low
assert abs(limit - 1) < 1e-3
remote_power = np.log(high["remote"] / low["remote"]) / np.log(2)
assert abs(remote_power - 8) < 0.05
allowed_power = np.log(high["singlet"] / low["singlet"]) / np.log(2)
assert abs(allowed_power - 4) < 0.02
assert abs(high["singlet"] / (512 / 6561 * ALPHA**3 * 2000.0**4) - 1) < 0.01

# ---------- magnesium ion, Z = 12 ----------
mg = ion(12.0)
weak = ion(12.0, alpha=ALPHA / 30)
assert abs(weak["full"] / weak["first"] - 1) < 1e-3
small = ion(12.0, ns=5, npp=6)
basis_change = small["full"] / mg["full"] - 1
assert abs(basis_change) < 0.01
assert abs(mg["two_level"] / mg["full"] - 1) < 0.15
gap_h, zeta_h = 224 * 12 / 6561, ALPHA**2 * 12**4 / 48
powers = {k: local_power(k, 12.0) for k in ("allowed", "zeta", "gap")}
assert powers["zeta"] > 4 and powers["gap"] > 1

charges = (6, 8, 12, 16, 20, 26)
table = [(Z, ion(float(Z)), local_power("full", float(Z))) for Z in charges]
for Z, _, power in table:
    if Z <= 16:
        assert 9 < power < 11
assert table[-1][2] < table[2][2]

# ---------- printed numbers ----------
print(f"alpha = {ALPHA:.9f}")
print(f"hydrogenic K/Z = {v_exch[0, 0, 0, 0]:.6f} hartree")
print(f"hydrogenic gap/Z = {2 * v_exch[0, 0, 0, 0]:.6f} hartree")
print(f"hydrogenic zeta/Z^4 = {ALPHA**2 * inv_cube[0, 0] / 2:.4e} hartree")
print(f"sin(theta)/Z^3, weak mixing = "
      f"{ALPHA**2 * 6561 / (10752 * np.sqrt(2)):.4e}")
print(f"law: A/Z^10 = {law(1.0) / TIME:.4f} 1/s")
print(f"Z where hydrogenic zeta = gap: "
      f"{(10752 / (6561 * ALPHA**2))**(1 / 3):.1f}")
print(f"saturated sin^2(theta) = {saturated:.4f}")
print(f"CI/law at formal Z=1000: {ratio_low:.5f}")
print(f"CI/law at formal Z=2000: {ratio_high:.5f}")
print(f"CI/law extrapolated to infinite Z: {limit:.5f}")
print(f"power of Z, remote singlets only: {remote_power:.3f}")
print(f"power of Z, allowed singlet decay: {allowed_power:.3f}")
print("Mg10+ (Z=12), CI model:")
print(f" gap = {mg['gap']:.5f} hartree")
print(f" gap/hydrogenic gap = {mg['gap'] / gap_h:.4f}")
print(f" zeta = {mg['zeta']:.6f} hartree")
print(f" zeta/hydrogenic zeta = {mg['zeta'] / zeta_h:.4f}")
print(f" two-level sin^2(theta) = {mg['sin2']:.4e}")
print(f" photon energy of 2 3P1 line = {mg['omega']:.4f} hartree")
print(f" singlet dipole = {mg['dipole']:.5f} a.u.")
print(f" A(2 1P1), no mixing = {mg['singlet'] / TIME:.4e} 1/s")
print(f" A(2 3P1), two-level = {mg['two_level'] / TIME:.4e} 1/s")
print(f" A(2 3P1), full CI model = {mg['full'] / TIME:.4e} 1/s")
print(f" A(2 3P1), Z^10 law = {law(12.0) / TIME:.4e} 1/s")
print(f" remote share of amplitude = {100 * mg['share']:.2f} %")
print(f" rate change in smaller basis = {100 * basis_change:.3f} %")
print(f" local power, allowed factor = {powers['allowed']:.3f}")
print(f" local power, zeta = {powers['zeta']:.3f}")
print(f" local power, gap = {powers['gap']:.3f}")
print(f" local power, allowed*(zeta/gap)^2 = "
      f"{powers['allowed'] + 2 * (powers['zeta'] - powers['gap']):.3f}")
print("Z | A full CI model (1/s) | A/law | zeta/gap | local power")
for Z, data, power in table:
    print(f"{Z} | {data['full'] / TIME:.3e} | {data['full'] / law(Z):.3f}"
          f" | {data['zeta'] / data['gap']:.4f} | {power:.2f}")
print("success")
```

Output:

```
alpha = 0.007297353
hydrogenic K/Z = 0.017071 hartree
hydrogenic gap/Z = 0.034141 hartree
hydrogenic zeta/Z^4 = 1.1094e-06 hartree
sin(theta)/Z^3, weak mixing = 2.2977e-05
law: A/Z^10 = 0.6619 1/s
Z where hydrogenic zeta = gap: 31.3
saturated sin^2(theta) = 0.3333
CI/law at formal Z=1000: 0.99662
CI/law at formal Z=2000: 0.99831
CI/law extrapolated to infinite Z: 1.00000
power of Z, remote singlets only: 8.002
power of Z, allowed singlet decay: 4.002
Mg10+ (Z=12), CI model:
 gap = 0.33508 hartree
 gap/hydrogenic gap = 0.8179
 zeta = 0.018357 hartree
 zeta/hydrogenic zeta = 0.7980
 two-level sin^2(theta) = 1.4156e-03
 photon energy of 2 3P1 line = 49.2519 hartree
 singlet dipole = 0.08673 a.u.
 A(2 1P1), no mixing = 1.9660e+13 1/s
 A(2 3P1), two-level = 2.7270e+10 1/s
 A(2 3P1), full CI model = 2.8948e+10 1/s
 A(2 3P1), Z^10 law = 4.0981e+10 1/s
 remote share of amplitude = 2.83 %
 rate change in smaller basis = -0.122 %
 local power, allowed factor = 4.317
 local power, zeta = 4.239
 local power, gap = 1.217
 local power, allowed*(zeta/gap)^2 = 10.362
Z | A full CI model (1/s) | A/law | zeta/gap | local power
6 | 2.174e+07 | 0.543 | 0.0067 | 10.63
8 | 4.485e+08 | 0.631 | 0.0161 | 10.42
12 | 2.895e+10 | 0.706 | 0.0548 | 10.12
16 | 5.069e+11 | 0.697 | 0.1306 | 9.74
20 | 4.189e+12 | 0.618 | 0.2560 | 9.13
26 | 3.922e+13 | 0.420 | 0.5644 | 7.82
success
```
